# Permittivity Added by Freely Rotating Silanol Dipoles

## Problem

A porous dielectric film contains $N = 10^{21}$ silanol (SiOH) groups per cubic centimetre. Each carries a permanent dipole moment $\mu = 1.6$ debye and is taken to rotate freely. The film is at $T = 300$ K in a weak static electric field. Local fields are neglected: each dipole feels the macroscopic field $E$ in the film.

(a) Find the mean component of a dipole along the field, to first order in $E$.

(b) Show that the rotation of the dipoles adds about 0.26 to the relative permittivity.

(c) Is the first-order result still good at $E = 10^8$ V/m? What happens in a field strong enough to align the dipoles?

(d) Suppose that each dipole can turn only on a cone about a fixed bond axis, and that the axes point in random directions. How does the answer to (b) change?

(e) Which of the assumptions limit the use of the result for a real film?

## Solution

### (a) The mean dipole in a weak field

Picture the dipole as charges $+q$ and $-q$, with the vector $\mathbf d$ running from the negative to the positive charge, so that $\boldsymbol\mu = q\mathbf d$. In a uniform field the electrostatic potential at the positive charge differs from that at the negative one by $-\mathbf E\cdot\mathbf d$. The orientation energy is therefore

$$U = -q\,\mathbf E\cdot\mathbf d = -\mu E\cos\theta ,$$

where $\theta$ is the angle between dipole and field. The energy is lowest when the dipole points along the field.

"Freely rotating" means that without a field all directions have the same energy and are equally likely. We treat the dipoles as independent of one another and the direction as a classical variable, which requires $kT$ to be large compared with the spacing of the lowest rotational levels. In thermal equilibrium, a direction then has the Boltzmann weight

$$e^{-U/kT} = e^{x\cos\theta},\qquad x = \frac{\mu E}{kT}.$$

The number $x$ compares the orienting energy with the thermal energy.

The weight does not depend on the azimuth $\varphi$ about the field. The components of the dipole across the field are proportional to $\cos\varphi$ and $\sin\varphi$, which average to zero over a full turn. The mean dipole thus lies along the field, and we need only the mean of $u=\cos\theta$.

The solid angle element is $\sin\theta\,d\theta\,d\varphi$. The integral over $\varphi$ gives $2\pi$ in both numerator and denominator and cancels. Since $du = -\sin\theta\,d\theta$, and $\theta$ from $0$ to $\pi$ corresponds to $u$ from $1$ to $-1$, the minus sign is absorbed by exchanging the limits:

$$\langle u\rangle = \frac{\int_{-1}^{1} u\,e^{xu}\,du}{\int_{-1}^{1} e^{xu}\,du}.$$

For $x\ll 1$ we use $e^{xu}\approx 1+xu$. Odd powers of $u$ integrate to zero, and $\int_{-1}^{1}u^2du = 2/3$, so that

$$\int_{-1}^{1} u(1+xu)\,du = \frac{2x}{3},\qquad \int_{-1}^{1}(1+xu)\,du = 2 .$$

The ratio is $\langle u\rangle = x/3$, and the mean dipole along the field is

$$\mu\langle u\rangle = \frac{\mu^2E}{3kT}.$$

One factor $\mu$ comes from the energy that turns the dipole, the other from the moment that the turned dipole contributes. The factor $1/3$ is the mean of $\cos^2\theta$ over all directions. Heating weakens the response because thermal motion opposes the alignment.

### (b) The added permittivity

Polarization is dipole moment per volume. The rotating dipoles contribute

$$P_{\rm dip} = N\mu\langle u\rangle = \frac{N\mu^2E}{3kT}.$$

The rest of the film, the host, has its own polarization $P_{\rm host}$. We count in it the electronic and vibrational response of all atoms, including those of the silanol groups. The relative permittivity $\varepsilon$ is defined by

$$D = \varepsilon_0E + P_{\rm host} + P_{\rm dip} = \varepsilon_0\varepsilon E .$$

Dividing by $\varepsilon_0E$ gives

$$\varepsilon = \left(1+\frac{P_{\rm host}}{\varepsilon_0E}\right) + \frac{P_{\rm dip}}{\varepsilon_0E}.$$

With local fields neglected, the host responds to the same $E$ whether or not the dipoles rotate. The bracket is then the permittivity without dipole rotation, and the last term is what the rotation adds:

$$\boxed{\Delta\varepsilon = \frac{N\mu^2}{3\varepsilon_0kT}}$$

The field has cancelled, as it must for a linear response. The permittivity of the host does not enter.

For the numbers we need SI units. One debye is $3.33564\times10^{-30}$ C m, and one cubic metre holds $10^6$ cubic centimetres:

$$\mu = 1.6\times3.33564\times10^{-30} = 5.337\times10^{-30}\ \text{C m},\qquad N = 10^{27}\ \text{m}^{-3}.$$

The numerator is

$$N\mu^2 = 10^{27}\times2.848\times10^{-59} = 2.848\times10^{-32}\ \text{C}^2/\text{m}.$$

The thermal energy is $kT = 1.380649\times10^{-23}\times300 = 4.142\times10^{-21}$ J, so the denominator is

$$3\varepsilon_0kT = 3\times8.854\times10^{-12}\times4.142\times10^{-21} = 1.100\times10^{-31}\ \text{C}^2/\text{m}.$$

The units agree because a farad is $\text{C}^2/\text{J}$. Hence

$$\Delta\varepsilon = \frac{2.848\times10^{-32}}{1.100\times10^{-31}} = 0.259\approx0.26 ,$$

as was to be shown.

At fixed $N$ and $\mu$ the contribution falls as $1/T$. At 450 K it would be $0.259\times300/450 = 0.17$. It is proportional to $N$, so removing half of the silanol groups removes half of it, but it is quadratic in $\mu$.

The formula was tested against a numerical average of the dipole vector over the whole sphere of directions, with the full exponential weight, at 200, 300 and 450 K. The values for 300 K are in the numerical output.

### (c) Stronger fields

To find the first correction, we keep the exponential to third order, $e^{xu}\approx1+xu+x^2u^2/2+x^3u^3/6$. With $\int_{-1}^{1}u^4du=2/5$, the two integrals become

$$\int_{-1}^{1}u\,e^{xu}du\approx\frac{2x}{3}+\frac{x^3}{15},\qquad \int_{-1}^{1}e^{xu}du\approx2+\frac{x^2}{3}.$$

Taking $2x/3$ out of the first and $2$ out of the second, we get

$$\langle u\rangle\approx\frac{x}{3}\,\frac{1+x^2/10}{1+x^2/6}\approx\frac{x}{3}\left(1+\frac{x^2}{10}-\frac{x^2}{6}\right)=\frac{x}{3}\left(1-\frac{x^2}{15}\right).$$

The true response is below the linear one by the fraction $x^2/15$, to leading order. At $E=10^8$ V/m,

$$x=\frac{5.337\times10^{-30}\times10^8}{4.142\times10^{-21}}=0.129,\qquad\frac{x^2}{15}=0.0011 .$$

The deficit is 0.11 percent of the linear value, and the full numerical average gives the same figure. If we keep the definition $\Delta\varepsilon=P_{\rm dip}/(\varepsilon_0E)$ at this field, it drops from 0.2589 to 0.2586. The first-order result is still good.

The mean cosine at this field is only 0.043. The dipoles are far from aligned: their directions remain almost random, with a slight preference for the field.

For the opposite limit we do the integral in closed form. Let

$$Z=\int_{-1}^{1}e^{xu}du=\frac{e^x-e^{-x}}{x}.$$

Differentiating under the integral brings down a factor $u$, so $\langle u\rangle = Z'/Z = d\ln Z/dx$. This gives

$$\langle u\rangle=\frac{e^x+e^{-x}}{e^x-e^{-x}}-\frac1x .$$

For $x\gg1$ the first term tends to 1, and $\langle u\rangle\approx1-1/x$. The polarization then saturates at $N\mu$, and $P_{\rm dip}/(\varepsilon_0E)$ falls as $1/E$. A mean cosine of 0.9 needs $x=10$, or $E\approx8\times10^9$ V/m. This is well above the breakdown field of silica, about $10^9$ V/m, so the limit belongs to the model and not to a real film.

### (d) Rotation on a cone

Let the dipole keep a fixed angle $\beta$ to its bond axis while it turns freely about that axis. Let the axis make an angle $\alpha$ with the field. If $\varphi$ now denotes the angle of rotation about the axis, the cosine between dipole and field is

$$s=\cos\beta\cos\alpha+\sin\beta\sin\alpha\cos\varphi .$$

The Boltzmann weight is $e^{xs}\approx1+xs$. With $\langle\cdot\rangle_0$ for the average over $\varphi$ without a field, first order in $x$ gives

$$\langle s\rangle=\frac{\langle s\rangle_0+x\langle s^2\rangle_0}{1+x\langle s\rangle_0}\approx\langle s\rangle_0+x\left(\langle s^2\rangle_0-\langle s\rangle_0^2\right).$$

Since $\cos\varphi$ averages to 0 and $\cos^2\varphi$ to $1/2$,

$$\langle s\rangle_0=\cos\beta\cos\alpha,\qquad\langle s^2\rangle_0-\langle s\rangle_0^2=\tfrac12\sin^2\beta\sin^2\alpha .$$

Now average over the random axes. The mean of $\cos\alpha$ is 0, so the frozen parts of the dipoles cancel. The mean of $\cos^2\alpha$ is $1/3$, so that of $\sin^2\alpha$ is $2/3$. What remains is $x\sin^2\beta/3$ in place of $x/3$, and therefore

$$\Delta\varepsilon_{\rm cone}=\frac{N\mu^2\sin^2\beta}{3\varepsilon_0kT}.$$

Only the part of the dipole perpendicular to the bond axis, $\mu\sin\beta$, can respond. For $\beta=90^\circ$ the full 0.26 is recovered, although the dipole then turns in a plane and not over the whole sphere. For $\beta\to0$ the contribution vanishes, because turning about the axis no longer moves the dipole.

### (e) What limits the result

**Local fields.** The macroscopic field $E$ includes the smoothed field of the matter around a molecule. Take a small sphere about the molecule with uniform polarization $P$. It is equivalent to two balls of charge density $\pm\rho$, shifted against each other by $\boldsymbol\delta$, with $\mathbf P=\rho\boldsymbol\delta$. Inside a uniformly charged ball the field is $\rho\mathbf r/(3\varepsilon_0)$, with $\mathbf r$ measured from its centre, so the two balls together give $-\mathbf P/(3\varepsilon_0)$. The molecule does not feel this smoothed field but that of the separate neighbours in the sphere. If the fields of these neighbours cancel at the molecule, as they do for equal parallel dipoles on a cubic lattice, the molecule feels $E+P/(3\varepsilon_0)$. Here $P$ is the total polarization, and from $D=\varepsilon_0E+P=\varepsilon_0\varepsilon E$ the correction equals $(\varepsilon-1)E/3$. It is small compared with $E$ only if $\varepsilon$ is close to 1. In other arrangements the neighbours' fields need not cancel, and the correction differs. The effect can be large. In the cubic case the molecule feels $E+P/(3\varepsilon_0)=(\varepsilon+2)E/3$. Dividing $P=\varepsilon_0(\varepsilon-1)E$ by $\varepsilon_0$ times this field gives $3(\varepsilon-1)/(\varepsilon+2)$, which is the sum of the responses of host and dipoles. The dipoles contribute 0.259 to this sum, and a host that alone has permittivity 2.5 contributes 1.000. The total of 1.259 gives $\varepsilon=3.17$, so the rotation would add 0.67 and not 0.26. The value 0.26 therefore rests on the neglect of local fields made in the problem, and a real film can differ from it by a factor of two or more.

**Independence.** At the mean spacing $r=N^{-1/3}=1$ nm, the interaction energy of two dipoles has the scale $\mu^2/(4\pi\varepsilon_0r^3)=N\mu^2/(4\pi\varepsilon_0)$. Divided by $kT$, this is $3\Delta\varepsilon/(4\pi)=0.06$. Evenly spread dipoles therefore disturb one another's directions little. Silanol groups that sit much closer together, or form hydrogen bonds, are not covered by this estimate.

**Free rotation and slow fields.** A silanol group is tied to the network by its Si–O bond, so the cone of part (d) describes it better than rotation over the whole sphere, and $\Delta\varepsilon$ is then reduced by the factor $\sin^2\beta$. A group held rigidly in one orientation by its surroundings does not contribute to $\Delta\varepsilon$ through rotation. Nor does a group that turns too slowly to follow an alternating field. The formula describes dipoles that reach thermal equilibrium before the field changes appreciably.

## Values computed for the example and the checks

```
Dipole density: 1.0e+21 cm^-3 = 1.0e+27 m^-3
Dipole moment: 1.6 D = 5.3370e-30 C m
One debye: 3.33564e-30 C m
Temperature: 300 K
Boltzmann constant k: 1.380649e-23 J/K
Vacuum permittivity eps0: 8.85419e-12 F/m
Thermal energy kT: 4.1419e-21 J
mu^2: 2.8484e-59 C^2 m^2
N mu^2: 2.8484e-32 C^2/m
3 eps0 kT: 1.1002e-31 C^2/m
Added permittivity, formula: 0.2589 (no unit)
Weak field used in the numerical average: 1.0e+05 V/m
Added permittivity, weak-field average: 0.2589 (no unit)
Strong field: 1.0e+08 V/m
x = mu E/(kT) at strong field: 0.1289 (no unit)
Mean cosine at strong field: 0.04290 (no unit)
x/3 at strong field: 0.04295 (no unit)
Predicted deficit x^2/15: 0.111 percent
Computed deficit: 0.111 percent
Added permittivity at strong field: 0.2586 (no unit)
```
